# Finite-volume Poisson scheme across an oxide–silicon interface with series-averaged permittivity

## Definitions and conventions

The coordinate $x$ runs across a layered stack from one metal gate at $x=0$ to another at $x=L$. The relative permittivity $\varepsilon(x)>0$ is known and piecewise smooth. The potential $\phi$, the displacement $D$ and the charge density $\rho$ obey

$$D=-\varepsilon_0\varepsilon\,\frac{d\phi}{dx},\qquad \frac{dD}{dx}=\rho .$$

Positive $D$ points towards larger $x$, so the potential falls in that direction. Both end potentials are fixed, with $V=\phi(0)-\phi(L)$. Lateral variation is neglected.

Nodes $x_0=0<x_1<\dots<x_N=L$ carry the unknowns $\phi_i$. Interval $i$ is $[x_i,x_{i+1}]$, of width $h_i$. An interface may lie anywhere, on a node or between two. The useful coordinate is the series sum

$$R(x)=\int_0^x\frac{dx'}{\varepsilon(x')},\qquad s_i=R(x_{i+1})-R(x_i),\qquad S=R(L).$$

These are lengths: the thickness of vacuum that would drop the same voltage at the same $D$. Lengths are in nm, potentials in V.

## Flux between two nodes

Integrating $dD/dx=\rho$ over a thin slab around an interface gives $D(x^+)-D(x^-)=\sigma$, where $\sigma$ is the sheet charge there. Without sheet charge $D$ is continuous. The potential is continuous because the field is finite, while the field itself jumps in the inverse ratio of the permittivities.

Suppose interval $i$ holds no charge. Then $D$ is constant on it, even if an interface lies inside, and it can be taken out of the integral of $d\phi/dx=-D/(\varepsilon_0\varepsilon)$:

$$\phi_i-\phi_{i+1}=\frac{D}{\varepsilon_0}\int_{x_i}^{x_{i+1}}\frac{dx}{\varepsilon}=\frac{D\,s_i}{\varepsilon_0}.$$

This fixes the face flux and its conductance,

$$F_i=g_i(\phi_i-\phi_{i+1}),\qquad g_i=\frac{\varepsilon_0}{s_i}. \tag{1}$$

Writing $g_i=\varepsilon_0\varepsilon_{\rm eff}/h_i$ defines an effective permittivity $\varepsilon_{\rm eff}=h_i/s_i$. If a fraction $\theta$ of the interval is medium 1 and the rest medium 2, then $s_i=h_i[\theta/\varepsilon_1+(1-\theta)/\varepsilon_2]$ and

$$\frac1{\varepsilon_{\rm eff}}=\frac{\theta}{\varepsilon_1}+\frac{1-\theta}{\varepsilon_2}. \tag{2}$$

The two pieces are capacitors in series. For $\theta=1$ or $0$ the permittivity of a single medium returns. For $\varepsilon_2\to\infty$ one finds $\varepsilon_{\rm eff}\to\varepsilon_1/\theta$: medium 2 acts as a metal and the whole drop falls on medium 1.

## The charge-free capacitor

With no charge in the stack, the balance at each interior node is $F_i-F_{i-1}=0$, so all face fluxes equal one number $F$. Summing $Fs_i=\varepsilon_0(\phi_i-\phi_{i+1})$ over all intervals, the potentials cancel in pairs except at the ends, and

$$F\sum_i s_i=\varepsilon_0V\quad\Longrightarrow\quad F=\frac{\varepsilon_0V}{S},\qquad S=\sum_{\rm layers}\frac{t}{\varepsilon}. \tag{3}$$

This is the displacement of the continuous problem, since $D$ is constant there too. Summing only up to node $i$ gives $\phi_i=\phi_0-VR(x_i)/S$, the continuous potential at that node. The scheme therefore has no discretisation error at the nodes, on any grid, for any position of the interfaces; rounding remains.

Equal face fluxes alone do not establish that the averaging is right. The balance $F_i=F_{i-1}$ makes them equal for any positive $g_i$. What series averaging supplies is the correct common value.

The potential at an interface $x_*$ inside interval $k$ follows by integrating over the part of the interval up to $x_*$:

$$\phi(x_*)=\phi_k-\frac{F}{\varepsilon_0}\,[R(x_*)-R(x_k)]. \tag{4}$$

Straight-line interpolation in $x$ between the nodes misses the kink in $\phi$.

## What other averages do

Another average $\varepsilon^*$ replaces $s_i$ by $h_i/\varepsilon^*$, hence $S$ by $S^*=S+\Delta S$ and $D$ by $\varepsilon_0V/S^*$. The relative error of $D$ is $S/S^*-1$. Intervals inside one uniform layer contribute nothing.

**Length-weighted arithmetic mean.** Let $A=\theta\varepsilon_1+(1-\theta)\varepsilon_2$. One interface contributes

$$\Delta S=h\left[\frac1A-\frac{\theta}{\varepsilon_1}-\frac{1-\theta}{\varepsilon_2}\right]
=h\,\frac{\varepsilon_1\varepsilon_2-[\theta\varepsilon_2+(1-\theta)\varepsilon_1]A}{\varepsilon_1\varepsilon_2A}.$$

The product in the numerator expands to $\theta(1-\theta)(\varepsilon_1^2+\varepsilon_2^2)+[\theta^2+(1-\theta)^2]\varepsilon_1\varepsilon_2$. Since $\theta^2+(1-\theta)^2=1-2\theta(1-\theta)$, it equals $\varepsilon_1\varepsilon_2+\theta(1-\theta)(\varepsilon_1-\varepsilon_2)^2$, and

$$\Delta S=-h\,\frac{\theta(1-\theta)(\varepsilon_1-\varepsilon_2)^2}{\varepsilon_1\varepsilon_2A}. \tag{5}$$

This is never positive, so the capacitance comes out too large unless the interface sits on a node.

**Harmonic mean of the nodal values.** Here $1/\varepsilon^*=\tfrac12(1/\varepsilon_1+1/\varepsilon_2)$, and subtracting (2) gives

$$\Delta S=h\left(\tfrac12-\theta\right)\left(\frac1{\varepsilon_1}-\frac1{\varepsilon_2}\right). \tag{6}$$

It vanishes for unequal media only at $\theta=\tfrac12$, and its sign depends on where the interface falls. Both errors are of first order in $h$ at fixed $\theta$.

**Expanded derivative.** Writing $(\varepsilon\phi')'=\varepsilon\phi''+\varepsilon'\phi'$ and using central differences on a uniform grid gives a more serious fault. Put $\delta_i=(\varepsilon_{i+1}-\varepsilon_{i-1})/4$ and $G_i=\phi_{i+1}-\phi_i$. Multiplied by $h^2$, the equation at node $i$ is $\varepsilon_i(G_i-G_{i-1})+\delta_i(G_i+G_{i-1})=0$, so

$$\frac{G_i}{G_{i-1}}=\frac{\varepsilon_i-\delta_i}{\varepsilon_i+\delta_i}.$$

Let the interface lie between node $k$ in medium 1 and node $k+1$ in medium 2, with uniform layers beyond. At both nodes $\delta=(\varepsilon_2-\varepsilon_1)/4$; at all others near the interface $\delta=0$. Multiplying the two gradient ratios by $\varepsilon_2/\varepsilon_1$ gives

$$\frac{D_2}{D_1}=\frac{\varepsilon_2}{\varepsilon_1}\,\frac{5\varepsilon_1-\varepsilon_2}{3\varepsilon_1+\varepsilon_2}\,\frac{3\varepsilon_2+\varepsilon_1}{5\varepsilon_2-\varepsilon_1}.$$

With $c=\varepsilon_2/\varepsilon_1-1$ the numerator becomes $(1+c)(4-c)(4+3c)=16+24c+5c^2-3c^3$ and the denominator $(4+c)(4+5c)=16+24c+5c^2$. Hence

$$\frac{D_2}{D_1}=1-\frac{3c^3}{16+24c+5c^2}. \tag{7}$$

The step $h$ has dropped out, so refinement does not restore continuity. For weak contrast the fault is cubic in $c$ and easily missed. For $\varepsilon_2>5\varepsilon_1$ the ratio is negative: the field changes sign at node $k$ and stays reversed through medium 2, so nodal potentials can leave the range set by the gates. The denominator $(4+c)(4+5c)$ vanishes at $\varepsilon_2=\varepsilon_1/5$, where the ratio diverges; for $\varepsilon_2<\varepsilon_1/5$ it is negative again, with the sign change at node $k+1$.

## Loads when charge is present

For prescribed charge, nodal exactness can be kept. Inside interval $i$, $D(x)=D(x_i^+)+\int_{x_i}^x\rho\,dx'$. Dividing by $\varepsilon$, integrating over the interval and exchanging the order of the double integral gives

$$\varepsilon_0(\phi_i-\phi_{i+1})=D(x_i^+)\,s_i+\int_{x_i}^{x_{i+1}}\rho(x)\,[R(x_{i+1})-R(x)]\,dx .$$

Define the hat function $\psi_i$ as 1 at node $i$, 0 at all other nodes, and linear in $R$ between them. On interval $i$, $\psi_i=[R(x_{i+1})-R(x)]/s_i$ and $\psi_i+\psi_{i+1}=1$. Division by $s_i$ gives the first form below; replacing $D(x_i^+)$ by $D(x_{i+1}^-)-\int\rho\,dx$ gives the second:

$$F_i=D(x_i^+)+\int_{x_i}^{x_{i+1}}\!\rho\,\psi_i\,dx
=D(x_{i+1}^-)-\int_{x_i}^{x_{i+1}}\!\rho\,\psi_{i+1}\,dx. \tag{8}$$

Take the first form for interval $i$ and the second for interval $i-1$, and subtract. The difference $D(x_i^+)-D(x_i^-)$ is the sheet charge $\sigma_i$ on the node, if any, so

$$F_i-F_{i-1}=Q_i,\qquad Q_i=\sigma_i+\int_{x_{i-1}}^{x_{i+1}}\rho\,\psi_i\,dx. \tag{9}$$

A sheet $\sigma$ at $x_*$ inside interval $k$ is shared between its two nodes: the left one receives $\sigma[R(x_{k+1})-R(x_*)]/s_k$, the right one the rest. With charge, $F_i$ is the average of $D$ over the interval with weight $1/\varepsilon$. The displacement at a point must be recovered from (8).

A simpler load is the charge between interval midpoints $m_{i-1}$ and $m_i$. The continuous $D(m_i)$ satisfies that balance, so the computed flux is $D(m_i)+C$ with one constant $C$, fixed by the end potentials. The voltage error of an interval, apart from $C$, is $s_i/\varepsilon_0$ times the difference between $D(m_i)$ and the average of $D$:

- In a uniform layer with smooth $\rho$ the difference is $O(h^2)$, the voltage error $O(h^3)$, and the sum over $O(1/h)$ intervals $O(h^2)$.
- In an interval where $\rho$ or $\varepsilon$ jumps, $D$ varies by $O(h)$ and the voltage error is $O(h^2)$.
- If a sheet charge lies inside, $D$ jumps by $\sigma$ and the error is $O(h)$.

Cell loads are thus of second order for a smooth film charge cut off at the interfaces, and of first order for a sheet off a node.

## Algorithm, cost and stability

```
input: layer edges, eps; nodes x[0..N]; phiL, phiR; charge
R[i] = cumulative integral of 1/eps at x[i]
for i = 0..N-1:  g[i] = eps0 / (R[i+1] - R[i])
Q[i] = integral of rho*psi_i, split at nodes and layer edges
       + node sheets + shares of sheets between nodes
for i = 1..N-1:
    diag[i] = g[i-1] + g[i];  rhs[i] = Q[i]
    off[i]  = -g[i]           # couples nodes i and i+1
rhs[1]   += g[0]*phiL
rhs[N-1] += g[N-1]*phiR
solve the symmetric tridiagonal system for phi[1..N-1]
F[i] = g[i]*(phi[i] - phi[i+1])
interface potentials: eq. (4), where the interval is charge-free
```

The work and storage grow as $N$ plus the number of layers, if sorted nodes and edges are scanned together.

Elimination needs no pivoting. The first pivot is $d_1=g_0+g_1>g_1$. If $d_{i-1}>g_{i-1}$, then

$$d_i=g_{i-1}+g_i-\frac{g_{i-1}^2}{d_{i-1}}>g_i>0,$$

so by induction every pivot is positive. Without charge each $\phi_i$ is a weighted mean of its neighbours with positive weights, so no spurious extremum can appear.

The flux subtracts two nearby potentials. Rounding of these potentials alone gives it a relative error of order $u|\phi_i|/|\phi_i-\phi_{i+1}|$, with $u$ the machine precision, which grows as $1/h$. Errors accumulated in the solve are larger on fine grids: for the stack of the example below on uniform grids in double precision they grow faster than $1/h$ and up to about $1/h^2$, from a few times $10^{-14}$ of $D$ at $N\approx10^2$ to about $3\times10^{-7}$ at $N=10^6$. A potential origin far from the values in the stack makes this worse.

## Worked example

Take 2 nm SiO$_2$, 8 nm undoped Si and 2 nm SiO$_2$, with relative permittivities 3.9 and 11.7 (rough typical values). The gates are midgap metals at $+0.25$ and $-0.25$ V, measured from the Fermi level that source and drain set in the film. With these gate potentials it lies at midgap at the film centre. The temperature is 300 K.

Each oxide contributes $2/3.9=0.5128$ nm to $S$ and the film $8/11.7=0.6838$ nm, so $S=1.7094$ nm. From (3),

$$\frac{D}{\varepsilon_0}=\frac{0.5\ \text{V}}{1.7094\ \text{nm}}=0.2925\ \text{V/nm},\qquad D=0.259\ \mu\text{C/cm}^2 ,$$

or $1.62\times10^{12}$ elementary charges per cm$^2$. The capacitance is $0.518\ \mu$F/cm$^2$. Dividing by $\varepsilon$ gives fields of 0.75 MV/cm in the oxide and 0.25 MV/cm in silicon. The drops are 0.15, 0.20 and 0.15 V, which add to 0.5 V.

A uniform grid with $N=16$, $h=0.75$ nm, misses both interfaces. The front one, at 2 nm, lies between nodes at 1.5 and 2.25 nm, so the oxide fraction is $\theta=2/3$; by symmetry it is the same at the back. There $s=0.5/3.9+0.25/11.7=0.1496$ nm and $\varepsilon_{\rm eff}=5.01$. The arithmetic mean is 6.50 and the nodal harmonic mean 5.85.

The node potentials are 0.13750 and 0.09375 V. Equation (4) gives the interface potential $0.1375-0.2925\times0.5/3.9=0.1000$ V, whereas linear interpolation gives 0.1083 V.

A double-precision solution was compared with a layer-by-layer one, in which the constants of each layer's potential follow from the end values and the matching of $\phi$ and $D$. On this grid and on an irregular one of 23 intervals, the nodal potentials differ by at most $4\times10^{-16}$ V and the face displacements by at most $3.2\times10^{-15}$ of $D$.

For the arithmetic mean, (5) gives $\Delta S=-0.0342$ nm per interface. With two interfaces $S^*=1.6410$ nm, and $D$ is 4.2 % too large. For the nodal harmonic mean, (6) gives $-0.0214$ nm each, and $D$ is 2.6 % too large. At $h=0.1875$ nm, with the same $\theta$, the errors are 1.0 % and 0.63 %. The expanded form has $c=2$, and (7) gives $D_{\rm Si}/D_{\rm ox}=1-24/84=0.714$; solving its linear system gives this value at both $N=16$ and $N=256$.

Now add a fixed charge of $10^{11}$ cm$^{-2}$ at the front interface, so that $\sigma/\varepsilon_0=0.0181$ V/nm. The left node receives $0.0214/0.1496=1/7$ of it; a hat linear in $x$ would give $1/3$. With $R_*=0.5128$ nm the interface potential rises by

$$\frac{\sigma}{\varepsilon_0}\frac{R_*(S-R_*)}{S}=6.5\ \text{mV}.$$

The front-oxide displacement falls by $\sigma(S-R_*)/S=0.7\sigma$, or 4.3 % of $D$. Assigning the whole sheet to the node whose cell contains it, at 2.25 nm, gives a largest nodal error of 0.27 mV at $h=0.75$ nm. The measured order, from $N=64$ and 256, is 1.00.

For a smooth film charge, take a density $10^{18}(1+0.3u+0.05u^2)$ cm$^{-3}$, with $u$ the depth into the film in nm, and no fixed sheet. Cell loads then give a largest nodal error of 0.29 mV at $h=0.75$ nm, relative to the layer-by-layer solution. The order from $N=256$ and 1024 is 2.00.

## Comparison with a real device

The example lies in the regime of a thin-film silicon transistor with separately biased gates, below threshold. A thinner SiO$_2$ layer under a high-permittivity oxide would add layers to $S$ and leave the averaging unchanged. A dipole at such an interface is a step in $\phi$, excluded above, and would have to be added to the potential drop. Among the assumptions at risk are ideal interfaces and ideal gates. The fixed charge above, a rough value, moves the front displacement by 4.3 %. If the field in each metal starts at $D/\varepsilon_0$ and decays exponentially over a rough 0.05 nm, each gate adds 0.05 nm to $S$, and $D$ falls by 5.5 %. If the permittivity varies linearly over $w=0.5$ nm centred on each interface, that region contributes $w\ln(\varepsilon_2/\varepsilon_1)/(\varepsilon_2-\varepsilon_1)$ instead of $\tfrac w2(1/\varepsilon_1+1/\varepsilon_2)$, and $D$ rises by 1.8 %. Errors in the layer data are of the same size: 0.1 nm more on each oxide lowers $D$ by 2.9 %, and an oxide permittivity of 4.2 raises it by 4.5 %. The displacement at given gate potentials is therefore uncertain by several per cent, however exact the discretisation. At given applied voltages, a 50 mV difference between the gate work functions changes $V$, and so $D$, by a further 10 %.

Charge in the film is much less important at this bias. Residual doping of $10^{15}$ cm$^{-3}$ gives $8\times10^8$ cm$^{-2}$, 0.05 % of $D/q$. Integrating $n_i e^{q\phi/kT}$ over the film by quadrature, with a rough $n_i=10^{10}$ cm$^{-3}$ at 300 K, gives $5\times10^4$ electrons per cm$^2$. At 400 K, with $n_i\propto T^{3/2}e^{-E_g/2kT}$ and $E_g=1.12$ eV, the result is $9\times10^6$ cm$^{-2}$; letting the gap shrink with temperature raises it to about $1.3\times10^7$ cm$^{-2}$. These figures take midgap as the intrinsic level, and by symmetry the film then holds as many holes near the back interface. With the Fermi level at true midgap the ratio of electrons to holes is the ratio $N_c/N_v$ of the band-edge densities of states, roughly 0.9 to 2.7 for commonly tabulated values. Confinement raises the lowest electron level and so reduces these numbers further.

The oxide field is 7.5 % of a rough 10 MV/cm breakdown field. The silicon field is 83 % of a rough bulk value of 0.3 MV/cm, but the film drop is only 18 % of the gap divided by $q$, so a carrier crossing it gains too little energy to create a pair. For tunnelling from the negative gate, with a rough 3.7 eV barrier and mass $0.4\,m_e$, the WKB factor taken at the lowest barrier edge is $2.5\times10^{-11}$ for one oxide. This refers to the Fermi level of the gate, which faces the silicon gap across the whole film. Electrons able to enter the conduction band at the back interface lie at least 0.41 eV higher, where the lowest-edge factor is about $1.1\times10^{-10}$ and the occupation in the gate about $10^{-7}$.

Source and drain potentials also penetrate the channel. Along it they decay as $e^{-y/\lambda}$ times a profile $f(x)$ with $-(\varepsilon f')'=\varepsilon f/\lambda^2$. The lowest profile is a cosine about the film centre and a sine of the distance from the gate in each oxide. Matching $f$ and $\varepsilon f'$ and dividing gives

$$\tan\frac{t_{\rm Si}}{2\lambda}\,\tan\frac{t_{\rm ox}}{\lambda}=\frac{\varepsilon_{\rm ox}}{\varepsilon_{\rm Si}} ,$$

whose numerical root is $\lambda=5.5$ nm. For a 100 nm channel in which this mode is taken to have an amplitude of $E_g/2q=0.56$ V at both ends, it leaves $0.56/\cosh(L_{\rm ch}/2\lambda)$ V, or 0.13 mV, at mid-channel. The amplitude is assumed; with 0.56 V across the film ends, falling linearly through the oxides, the two-dimensional solution gives 0.15 mV. The one-dimensional treatment needs a channel many times longer than $2\lambda$: at 44 nm, four times $2\lambda$, the formula still leaves 21 mV, close to $kT/q$.

## Failure modes

- **Potential-dependent charge.** Near threshold $\rho$ depends on $\phi$ between the nodes, where it is not known in advance. Equation (9) still holds, but its integral must be approximated, and nodal exactness is lost.
- **Interface rounded to the grid.** Moving an interface by $a$ at fixed total thickness changes $S$ by $a(1/\varepsilon_1-1/\varepsilon_2)$ in magnitude. Series averaging cannot repair a wrong layer thickness.
- **Flux along an interface.** In two dimensions, a face cut by an interface parallel to the flux has a common field on both sides, and the displacements add by area. The area-weighted arithmetic mean is then appropriate; equation (2) is for flux across the interface.
